# Which Valence States Set the Electron Mass in Indium Oxide?: a numerical check

```python
"""
Result under test: at the zone centre of a crystal with inversion, an s-like
conduction state has m0/m = 1 + sum_n EP_n/(Ec-En), where only states of the
symmetry of a vector (odd parity) contribute. An even valence top drops out,
so the fundamental gap does not set the electron mass.
EP_n = (2/m0)|<c|p_x|n>|^2 in eV; C = hbar^2/(2 m0) in eV nm^2; k in 1/nm.
Three parts: symmetry of bixbyite In2O3; a plane-wave model crystal;
a k.p example with round parameters in the regime of doped In2O3.
"""
import itertools
import numpy as np
from scipy import constants as sc

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18

# ---------- Part 1: irreps of the bixbyite structure at the zone centre ------
base = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (.5, 0, .5)),
        ((-1, 1, -1), (0, .5, .5)), ((1, -1, -1), (.5, .5, 0))]
cycle = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]])
operations = []
for signs, shift in base:
    for power in range(3):
        turn = np.linalg.matrix_power(cycle, power)
        for inv in (1, -1):
            operations.append((inv * turn @ np.diag(signs),
                               inv * turn @ np.array(shift)))


def same_site(r1, r2):
    """Equality modulo body-centred lattice translations."""
    for centre in (0.0, 0.5):
        d = r1 - r2 + centre
        if np.allclose(d, np.round(d), atol=1e-8):
            return True
    return False


def orbit(seed):
    sites = []
    for rot, shift in operations:
        r = rot @ np.array(seed) + shift
        if not any(same_site(r, s) for s in sites):
            sites.append(r)
    return sites


oxygen = orbit((0.39, 0.15, 0.38))
indium = orbit((0.25, 0.25, 0.25)) + orbit((0.47, 0.0, 0.25))
assert len(oxygen) == 24 and len(indium) == 16

vector = np.array([np.trace(R) for R, t in operations])
det = np.array([round(np.linalg.det(R)) for R, t in operations])
e_char = np.array([np.trace(np.abs(R)) - 1 for R, t in operations])
irreps = {"Ag": det * det, "Eg": e_char, "Tg": det * vector,
          "Au": det, "Eu": det * e_char, "Tu": vector}
fixed_o = np.array([sum(same_site(R @ s + t, s) for s in oxygen)
                    for R, t in operations])
count_tu = np.mean(fixed_o * vector * irreps["Tu"])
count_tg = np.mean(fixed_o * vector * irreps["Tg"])
assert abs(count_tu - 9) < 1e-9 and abs(count_tg - 9) < 1e-9
coupling_count = {name: np.mean(vector * chi) for name, chi in irreps.items()}
for name, number in coupling_count.items():
    assert abs(number - (1 if name == "Tu" else 0)) < 1e-9

print("BIXBYITE SYMMETRY")
print(f"O atoms, In atoms per primitive cell: {len(oxygen)}, {len(indium)}")
print(f"O 2p states per cell (no spin): {3*len(oxygen)}")
print(f"Tu triplets, Tg triplets in O 2p: {count_tu:.0f}, {count_tg:.0f}")
print("Allowed couplings to Ag:",
      ", ".join(f"{n} {abs(v):.0f}" for n, v in coupling_count.items()))

# ---------- Part 2: plane-wave crystal, even doublet below the s-like state --
# Its bands overlap across the zone, so it is not an insulator; the gaps below
# are level separations at the zone centre.
cell = 0.5
g_unit = 2 * np.pi / cell
v100 = 0.3


def crystal(cut, u110, u200, k=(0, 0, 0), odd=0.0):
    """Energies, states, wave vectors; odd is an inversion-breaking potential."""
    r = range(-int(cut**0.5), int(cut**0.5) + 1)
    G = np.array([g for g in itertools.product(r, r, r)
                  if np.dot(g, g) <= cut])
    diff = G[:, None, :] - G[None, :, :]
    d2 = (diff**2).sum(axis=2)
    H = v100 * (d2 == 1) + u110 * (d2 == 2) + u200 * (d2 == 4)
    if odd:
        H = H + 1j * odd * np.sign(diff[:, :, 0]) * (
            (d2 == 4) & (diff[:, :, 0] != 0))
    q = g_unit * G + np.array(k)
    H = H + np.diag(C * (q**2).sum(axis=1))
    E, U = np.linalg.eigh(H)
    return E, U, q, G


def strengths(U, q, c=6, axis=0):
    """EP between state c and every state, from the momentum operator."""
    return 4 * C * np.abs(U[:, c].conj() @ (q[:, axis, None] * U))**2


def sum_mass(cut, u110, u200):
    E, U, q, G = crystal(cut, u110, u200)
    ep = strengths(U, q)
    others = np.arange(len(E)) != 6
    terms = ep[others] / (E[6] - E[others])
    return 1 / (1 + terms.sum()), E, U, q, G, ep


m_sum, E, U, q, G, ep = sum_mass(12, 0.4, 0.9)
index = {tuple(g): i for i, g in enumerate(G)}
flip = [index[tuple(-g)] for g in G]
parity = np.sum(U * U[flip], axis=0)
assert np.allclose(parity[1:4], -1) and np.allclose(parity[4:7], 1)
assert np.ptp(E[1:4]) < 1e-9 and np.ptp(E[4:6]) < 1e-9
even = parity > 0.999999
assert ep[even].max() < 1e-12

dk = 0.02
E_plus = crystal(12, 0.4, 0.9, (dk, 0, 0))[0][6]
E_minus = crystal(12, 0.4, 0.9, (-dk, 0, 0))[0][6]
m_curve = 2 * C * dk**2 / (E_plus + E_minus - 2 * E[6])
assert abs(m_sum / m_curve - 1) < 1e-4

gap = E[6] - E[5]
allowed_gap = E[6] - E[3]
ep_odd = ep[1:4].sum()
m_naive = 1 / (1 + ep_odd / gap)
m_allowed = 1 / (1 + ep_odd / allowed_gap)
assert abs(m_naive / m_curve - 1) > 0.15
assert abs(m_allowed / m_curve - 1) < abs(m_naive / m_curve - 1)

m_fine = sum_mass(24, 0.4, 0.9)[0]
assert abs(m_fine / m_sum - 1) < 0.01

# Change the gap to the even doublet; the gap to the odd triplet barely moves.
m_second, E2 = sum_mass(12, 0.3, 1.1)[:2]
gap2, allowed2 = E2[6] - E2[5], E2[6] - E2[3]
assert abs(gap2 / gap - 1) > 0.15 and abs(m_second / m_sum - 1) < 0.05

# Remove inversion with a potential odd along x: this one allows the coupling
# along x. Other symmetry can still forbid a coupling when inversion is lost.
Eb, Ub, qb, Gb = crystal(12, 0.4, 0.9, odd=0.3)
ep_broken = strengths(Ub, qb)[4:6].sum()
assert ep_broken > 0.01


def forbidden_strength(k):
    Ek, Uk, qk, Gk = crystal(12, 0.4, 0.9, (k, 0, 0))
    return sum(strengths(Uk, qk, axis=a)[4:6].sum() for a in range(3))


growth = forbidden_strength(0.04) / forbidden_strength(0.02)
assert abs(growth - 4) < 0.04

print("PLANE-WAVE MODEL CRYSTAL (not In2O3)")
print(f"Cubic cell: {cell:.2f} nm; V100, V110, V200: {v100}, 0.4, 0.9 eV")
print(f"Zone-centre gaps to even doublet, odd triplet: {gap:.3f}, {allowed_gap:.3f} eV")
print(f"EP of even doublet: {ep[4:6].sum():.1e} eV")
print(f"EP of deeper odd triplet: {ep_odd:.3f} eV")
print(f"Mass from curvature, from sum: {m_curve:.5f}, {m_sum:.5f} m0")
print(f"Two-band mass, gap to even doublet: {m_naive:.4f} m0")
print(f"Two-band mass, gap to odd triplet: {m_allowed:.4f} m0")
print(f"Mass shift, cutoff G^2 12 to 24: {100*(m_fine/m_sum-1):.4f} %")
print(f"Second crystal, V110, V200: 0.3, 1.1 eV; mass {m_second:.4f} m0")
print(f"Second crystal, zone-centre gaps: {gap2:.3f}, {allowed2:.3f} eV")
print(f"EP along x of the doublet states, inversion broken by 0.3 eV: {ep_broken:.3f} eV")
print(f"Forbidden strength ratio when k doubles: {growth:.4f}")

# ---------- Part 3: k.p example in the regime of doped In2O3 -----------------
fund = 2.8
depth = np.array([3.6, 5.0, 7.0])
weight = np.array([6.0, 6.0, 4.0])
density_cm3, tau_fs, temperature = 3e20, 6.0, 300.0


def conduction(k, depths, weights, tg_gap=fund, ep_tg=0.0):
    """Conduction energy; a negative depth is a Tu level above the minimum.
    ep_tg is the strength of coupling between Tg and the first Tu level."""
    n = len(depths)
    H = np.zeros((4 + 3 * n, 4 + 3 * n))
    H[1:4, 1:4] = -tg_gap * np.eye(3)
    for b in range(n):
        start = 4 + 3 * b
        for i in range(3):
            H[start + i, start + i] = -depths[b]
            H[0, start + i] = np.sqrt(C * weights[b]) * k[i]
    for i in range(3):
        j, l = (i + 1) % 3, (i + 2) % 3
        H[1 + i, 4 + j] = np.sqrt(C * ep_tg) * k[l]
        H[1 + i, 4 + l] = np.sqrt(C * ep_tg) * k[j]
    H = H + H.T - np.diag(np.diag(H))
    H += C * np.dot(k, k) * np.eye(len(H))
    above = 3 * int(np.sum(np.array(depths) < 0))
    return np.linalg.eigvalsh(H)[-1 - above]


x_axis = np.array([1.0, 0, 0])
diagonal = np.ones(3) / np.sqrt(3)


def edge_mass(depths, weights, direction=x_axis, **extra):
    k = 0.01
    return C * k**2 / conduction(k * direction, depths, weights, **extra)


def alpha_numeric(depths, weights):
    k1, k2 = 0.05, 0.10
    r1 = conduction(k1 * x_axis, depths, weights) / k1**2
    r2 = conduction(k2 * x_axis, depths, weights) / k2**2
    slope = (r2 - r1) / (k2**2 - k1**2)
    return -slope / (r1 - slope * k1**2)**2


def alpha_formula(depths, weights):
    s1, s2 = np.sum(weights / depths), np.sum(weights / depths**2)
    return s1 * s2 / (1 + s1)**2


def at_fermi(depths, weights):
    h = 1e-3
    energy = conduction(kf * x_axis, depths, weights)
    slope = (conduction((kf + h) * x_axis, depths, weights)
             - conduction((kf - h) * x_axis, depths, weights)) / (2 * h)
    mass = 2 * C * kf / slope
    mobility = sc.e * tau_fs * 1e-15 / (mass * sc.m_e) * 1e4
    return energy, mass, mobility


kf = (3 * np.pi**2 * density_cm3 * 1e-21)**(1 / 3)
total = weight.sum()
inverse_terms = weight / depth
mass = 1 / (1 + inverse_terms.sum())
effective_gap = total / inverse_terms.sum()
assert abs(edge_mass(depth, weight) / mass - 1) < 1e-4
alpha = alpha_formula(depth, weight)
assert abs(alpha_numeric(depth, weight) / alpha - 1) < 0.01

wrong_depth, wrong_weight = np.array([fund]), np.array([total])
mass_wrong = 1 / (1 + total / fund)
alpha_wrong = alpha_formula(wrong_depth, wrong_weight)
assert abs(edge_mass(wrong_depth, wrong_weight) / mass_wrong - 1) < 1e-4
assert abs(alpha_wrong * fund / (1 - mass_wrong)**2 - 1) < 1e-10
mass_optical = 1 / (1 + total / depth[0])

fit_ep = (1 / mass - 1) * fund
alpha_fit = alpha_formula(wrong_depth, np.array([fit_ep]))
mass_fit_moved = 1 / (1 + fit_ep / (fund - 0.5))
mass_true_moved = edge_mass(depth, weight, diagonal,
                            tg_gap=fund - 0.5, ep_tg=1.0)
assert abs(mass_true_moved / mass - 1) < 1e-4

right = at_fermi(depth, weight)
wrong = at_fermi(wrong_depth, wrong_weight)
fitted = at_fermi(wrong_depth, np.array([fit_ep]))

# Sizes of neglected effects.
upper_depth, upper_weight = np.append(depth, -6.0), np.append(weight, 2.0)
mass_upper = edge_mass(upper_depth, upper_weight)
assert abs(mass_upper * (1 + np.sum(upper_weight / upper_depth)) - 1) < 1e-4
warp = (conduction(kf * diagonal, depth, weight, ep_tg=1.0)
        - conduction(kf * x_axis, depth, weight, ep_tg=1.0))
rydberg = sc.value("Rydberg constant times hc in eV")
eps_fast, eps_static, phonon = 4.0, 9.0, 0.05
frohlich = np.sqrt(rydberg * mass / phonon) * (1 / eps_fast - 1 / eps_static)
mass_thermal = 1 / (1 + np.sum(weight / (depth - 0.1)))
thermal = sc.k * temperature / sc.e

print("K.P EXAMPLE (rough, round parameters; correct and true refer to this model)")
print(f"Fundamental gap: {fund:.1f} eV; Tu depths: {depth} eV")
print(f"EP of the Tu levels: {weight} eV; total {total:.1f} eV")
print("Terms EP/depth:", np.round(inverse_terms, 4))
print(f"Correct edge mass: {mass:.4f} m0")
print(f"Effective gap: {effective_gap:.3f} eV")
print(f"Two-band mass, fundamental gap: {mass_wrong:.4f} m0")
print(f"Error of that mass: {100*(mass_wrong/mass-1):.1f} %")
print(f"Two-band mass, lowest allowed gap: {mass_optical:.4f} m0")
print(f"Nonparabolicity, correct: {alpha:.4f} 1/eV")
print(f"Nonparabolicity, two-band: {alpha_wrong:.4f} 1/eV")
print(f"EP fitted with fundamental gap: {fit_ep:.3f} eV")
print(f"Nonparabolicity, fitted two-band: {alpha_fit:.4f} 1/eV")
print(f"Tg raised 0.5 eV, true mass: {mass_true_moved:.4f} m0")
print(f"Tg raised 0.5 eV, fitted formula: {mass_fit_moved:.4f} m0")
print(f"Density: {density_cm3:.1e} cm^-3; kF: {kf:.3f} 1/nm")
print(f"Scattering time: {tau_fs:.1f} fs; temperature: {temperature:.0f} K")
print("At kF: Fermi energy (eV), mass (m0), mobility (cm2/Vs)")
for label, row in (("correct", right), ("two-band", wrong),
                   ("fitted two-band", fitted)):
    print(f"  {label}: {row[0]:.3f}, {row[1]:.4f}, {row[2]:.1f}")
print("NEGLECTED EFFECTS")
print(f"Tu level 6 eV above, EP 2 eV: mass {mass_upper:.4f} m0")
print(f"Warping at kF, [111]-[100], Tg-Tu EP 1 eV: {1000*warp:.1f} meV")
print(f"Polaron inputs: eps {eps_fast}, {eps_static}; phonon {phonon} eV")
print(f"Frohlich constant: {frohlich:.3f}; first-order mass factor {1+frohlich/6:.3f}")
print(f"Tu levels raised 0.1 eV by heat: mass {mass_thermal:.4f} m0")
print(f"kT: {thermal:.4f} eV; kT/Fermi energy: {thermal/right[0]:.4f}")
print("success")
```

Printed output:

```
BIXBYITE SYMMETRY
O atoms, In atoms per primitive cell: 24, 16
O 2p states per cell (no spin): 72
Tu triplets, Tg triplets in O 2p: 9, 9
Allowed couplings to Ag: Ag 0, Eg 0, Tg 0, Au 0, Eu 0, Tu 1
PLANE-WAVE MODEL CRYSTAL (not In2O3)
Cubic cell: 0.50 nm; V100, V110, V200: 0.3, 0.4, 0.9 eV
Zone-centre gaps to even doublet, odd triplet: 2.085, 3.190 eV
EP of even doublet: 1.7e-29 eV
EP of deeper odd triplet: 8.145 eV
Mass from curvature, from sum: 0.28391, 0.28391 m0
Two-band mass, gap to even doublet: 0.2038 m0
Two-band mass, gap to odd triplet: 0.2814 m0
Mass shift, cutoff G^2 12 to 24: -0.0072 %
Second crystal, V110, V200: 0.3, 1.1 eV; mass 0.2881 m0
Second crystal, zone-centre gaps: 1.562, 3.247 eV
EP along x of the doublet states, inversion broken by 0.3 eV: 0.160 eV
Forbidden strength ratio when k doubles: 3.9935
K.P EXAMPLE (rough, round parameters; correct and true refer to this model)
Fundamental gap: 2.8 eV; Tu depths: [3.6 5.  7. ] eV
EP of the Tu levels: [6. 6. 4.] eV; total 16.0 eV
Terms EP/depth: [1.6667 1.2    0.5714]
Correct edge mass: 0.2253 m0
Effective gap: 4.654 eV
Two-band mass, fundamental gap: 0.1489 m0
Error of that mass: -33.9 %
Two-band mass, lowest allowed gap: 0.1837 m0
Nonparabolicity, correct: 0.1370 1/eV
Nonparabolicity, two-band: 0.2587 1/eV
EP fitted with fundamental gap: 9.627 eV
Nonparabolicity, fitted two-band: 0.2143 1/eV
Tg raised 0.5 eV, true mass: 0.2253 m0
Tg raised 0.5 eV, fitted formula: 0.1928 m0
Density: 3.0e+20 cm^-3; kF: 2.071 1/nm
Scattering time: 6.0 fs; temperature: 300 K
At kF: Fermi energy (eV), mass (m0), mobility (cm2/Vs)
  correct: 0.668, 0.2632, 40.1
  two-band: 0.902, 0.2110, 50.0
  fitted two-band: 0.643, 0.2808, 37.6
NEGLECTED EFFECTS
Tu level 6 eV above, EP 2 eV: mass 0.2436 m0
Warping at kF, [111]-[100], Tg-Tu EP 1 eV: 3.5 meV
Polaron inputs: eps 4.0, 9.0; phonon 0.05 eV
Frohlich constant: 1.088; first-order mass factor 1.181
Tu levels raised 0.1 eV by heat: mass 0.2213 m0
kT: 0.0259 eV; kT/Fermi energy: 0.0387
success
```
